**Diffuse X-ray scattering from a self-affine surface: Born integral and a silicon-film example**

The program treats the diffuse cross-section per area, $(r_e\rho)^2e^{-s}q_z^{-2}\int d^2R\,[e^{q_z^2C(R)}-1]e^{-i\mathbf q_\parallel\cdot\mathbf R}$, with $C(R)=\sigma^2e^{-(R/\xi)^{2H}}$ and $s=(q_z\sigma)^2$. Here $r_e$ is the classical electron radius, $\rho$ the electron density, $q_z$ and $\mathbf q_\parallel$ the normal and in-plane wavevector transfers, $\sigma$ the rms height, $\xi$ the cutoff length and $H$ the roughness exponent. It asserts that scattering averaged over 300 random surfaces agrees with the formula within 4% in three rings of in-plane transfer; the largest printed deviation is 0.9%. Further assertions cover the depth integral with absorption, the series in $s$, the closed form for $H=1/2$, the sum rule, the undamped tail and the sign of the height spectrum for $H=0.7$ and $H=1.2$. The slit formula is compared with an integral over true detector angles, and the Born reflectivity with the Fresnel value at 20 critical angles. For the silicon film at 1° the output gives $s=1.30$, a specular factor of 0.273 and a diffuse signal of 1.5 to 1.9% of the specular one in a 0.02° slit. The estimates of neglected effects show refraction raising the diffuse signal by 9 to 17% at the listed offsets, and bulk scattering nearly equal to the surface signal at 0.5 nm⁻¹.

## Verification by program

```python
# Diffuse X-ray scattering from a self-affine rough surface, first Born approximation.
# Result under test (per illuminated area, polarization factor 1):
#   dsigma/dOmega = (r_e rho)^2 exp(-s)/q_z^2 * Int d2R [exp(q_z^2 C(R)) - 1] exp(-i q.R)
#   C(R) = sigma^2 exp(-(R/xi)^(2H)),   s = (q_z sigma)^2
# r_e: classical electron radius, rho: electron density, q_z and q: normal and
# in-plane wavevector transfer, sigma: rms height, xi: cutoff length, H: roughness exponent.
# Lengths are in nm. Reduced variables: u = R/xi and k = q*xi.
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import j0, gamma

r_e = const.physical_constants["classical electron radius"][0] * 1e9


def radial_grid(H, panels=1500, order=10):
    """Composite Gauss nodes in u, graded towards the cusp at u = 0."""
    x, w = np.polynomial.legendre.leggauss(order)
    t = ((np.arange(panels)[:, None] + 0.5 * (x + 1)) / panels).ravel()
    wt = np.tile(0.5 * w / panels, panels)
    u_max = 40.0 ** (1 / (2 * H))
    return u_max * t**2, 2 * u_max * t * wt


def hankel(k, H, kernel):
    u, w = radial_grid(H)
    f = 2 * np.pi * w * u * kernel(np.exp(-u**(2 * H)))
    return np.array([np.dot(f, j0(kk * u)) for kk in np.atleast_1d(k)])


def diffuse(k, s, H):
    """Two-dimensional diffuse integral in units of xi^2, with exp(-s)."""
    return hankel(k, H, lambda c: np.exp(-s) * np.expm1(s * c))


def height_spectrum(k, H):
    """Transform of exp(-u^(2H)), in units of xi^2."""
    return hankel(k, H, lambda c: c)


def line_diffuse(k, s, H):
    """One-dimensional cosine transform in units of xi, with exp(-s)."""
    u, w = radial_grid(H)
    f = np.exp(-s) * np.expm1(s * np.exp(-u**(2 * H)))
    return 2 * np.dot(w * f, np.cos(k * u))


def tail_coefficient(H):
    return 4**(H + 1) * np.pi * H * gamma(1 + H) / gamma(1 - H)


# ---------- example: sputtered amorphous silicon film, rough typical values ----------
wavelength, sigma, xi, H = 0.154, 0.8, 100.0, 0.7
theta = np.radians(1.0)
mass_density, molar_mass, Z = 2.28, 28.086, 14       # g/cm3, g/mol, electrons
mu = 1.4e-5                                          # 1/nm, rough attenuation
atoms = mass_density * const.N_A / molar_mass * 1e-21
rho = Z * atoms
k0 = 2 * np.pi / wavelength
qz = 2 * k0 * np.sin(theta)
s = (qz * sigma)**2
delta = r_e * rho * wavelength**2 / (2 * np.pi)
theta_c = np.arcsin(np.sqrt(2 * delta))
kappa = mu / np.sin(theta)                           # amplitude attenuation with depth

# ---------- test: depth integral with weak absorption ----------
for height in (0.0, 0.8, -1.1):
    z = np.linspace(-16 / kappa, height, 1000001)
    direct = simpson(np.exp((kappa - 1j * qz) * z), x=z)
    assert abs(direct * qz - 1j * np.exp(-1j * qz * height)) < 3e-3  # order kappa/qz

# ---------- test: random surfaces, averaged scattering from the definition ----------
rng = np.random.default_rng(7)
n, xi_cells, draws = 256, 8.0, 150
axis = np.minimum(np.arange(n), n - np.arange(n))
dist = np.hypot(axis[:, None], axis[None, :])
eig = np.fft.fft2(sigma**2 * np.exp(-(dist / xi_cells)**(2 * H))).real
assert eig.min() > -1e-8 * eig.max()
root = np.sqrt(np.maximum(eig, 0)) / n
power = np.zeros((n, n))
for _ in range(draws):
    noise = rng.standard_normal((n, n)) + 1j * rng.standard_normal((n, n))
    pair = np.fft.fft2(root * noise)
    for h in (pair.real, pair.imag):
        power += np.abs(np.fft.fft2(np.exp(-1j * qz * h)))**2
power /= 2 * draws * n**2
k_grid = 2 * np.pi * dist / n * xi_cells
k_table = np.geomspace(0.3, 5, 120)
s_table = diffuse(k_table, s, H)
mc_ratio = []
for lo, hi in ((0.4, 1.0), (1.0, 2.0), (2.0, 4.0)):
    ring = (k_grid >= lo) & (k_grid < hi)
    expected = xi_cells**2 * np.interp(k_grid[ring], k_table, s_table).mean()
    mc_ratio.append(power[ring].mean() / expected)
assert max(abs(np.array(mc_ratio) - 1)) < 0.04       # sampling noise near 1 percent
mc_specular = power[0, 0] / n**2 - xi_cells**2 * diffuse(0, s, H)[0] / n**2
assert abs(mc_specular - np.exp(-s)) < 0.01

# ---------- test: series in powers of s, general H and closed form for H = 1/2 ----------
for k in (0.3, 3.0, 20.0):
    series = np.exp(-s) * sum(
        s**m / factorial(m) * m**(-1 / H) * height_spectrum(k * m**(-1 / (2 * H)), H)[0]
        for m in range(1, 25))
    assert abs(series / diffuse(k, s, H)[0] - 1) < 1e-6
    closed = 2 * np.pi * np.exp(-s) * sum(
        s**m / factorial(m) * m / (m**2 + k**2)**1.5 for m in range(1, 25))
    assert abs(closed / diffuse(k, s, 0.5)[0] - 1) < 1e-6

# ---------- test: undamped tail and sum rule ----------
k_far = 200.0
tail_ratio = diffuse(k_far, s, H)[0] / (s * tail_coefficient(H) * k_far**(-2 - 2 * H))
assert abs(tail_ratio - 1) < 0.01                    # next term is of order k^(-2H)
t = np.linspace(0, 6, 401)
kk = np.sinh(t)
total = simpson(kk * diffuse(kk, s, H) * np.cosh(t), x=t) / (2 * np.pi)
total += s * tail_coefficient(H) * kk[-1]**(-2 * H) / (4 * np.pi * H)
assert abs(total - (1 - np.exp(-s))) < 3e-4

# ---------- test: admissible exponents ----------
assert height_spectrum(np.geomspace(0.1, 100, 40), H).min() > 0
negative_value = height_spectrum(20.0, 1.2)[0]
assert negative_value < -1e-6


# ---------- test: Born reflectivity against Fresnel ----------
def born_smooth(q):
    return (4 * np.pi * r_e * rho / q**2)**2


def fresnel(angle):
    a = np.sin(angle)
    b = np.sqrt(a**2 - 2 * delta)
    return ((a - b) / (a + b))**2


far_angle = 20 * theta_c
assert abs(fresnel(far_angle) / born_smooth(2 * k0 * np.sin(far_angle)) - 1) < 3e-3


# ---------- slit-integrated rocking curve ----------
def geometry(ti, tf):
    return k0 * (np.cos(tf) - np.cos(ti)), k0 * (np.sin(ti) + np.sin(tf))


def diffuse_per_radian(ti, tf):
    qx, q = geometry(ti, tf)
    line = xi * line_diffuse(qx * xi, (q * sigma)**2, H)
    return 2 * np.pi * (r_e * rho)**2 * line / (k0 * np.sin(ti) * q**2)


def distorted_wave_ratio(ti, tf):
    """Distorted-wave estimate over Born, absorption neglected."""
    qx, q = geometry(ti, tf)
    inside = [np.sqrt(max(np.sin(a)**2 - 2 * delta, 0)) for a in (ti, tf)]
    trans = [2 * np.sin(a) / (np.sin(a) + b) for a, b in zip((ti, tf), inside)]
    q_in = k0 * sum(inside)
    new = line_diffuse(qx * xi, (q_in * sigma)**2, H) / q_in**2
    old = line_diffuse(qx * xi, (q * sigma)**2, H) / q**2
    return (trans[0] * trans[1])**2 * new / old


# test: integrate the cross-section over true out-of-plane detector angles
ti, tf = np.radians(0.8), np.radians(1.2)
phi = np.sinh(t) / (k0 * xi)
q_par = np.hypot(k0 * (np.cos(tf) * np.cos(phi) - np.cos(ti)), k0 * np.cos(tf) * np.sin(phi))
q_here = geometry(ti, tf)[1]
cross = (r_e * rho * xi / q_here)**2 * diffuse(q_par * xi, (q_here * sigma)**2, H)
angular = 2 * simpson(cross * np.cos(tf) * np.cosh(t) / (k0 * xi), x=t) / np.sin(ti)
slit_ratio = angular / diffuse_per_radian(ti, tf)
assert abs(slit_ratio - 1) < 2e-3

# ---------- printed results ----------
print(f"wavelength {wavelength} nm, sigma {sigma} nm, xi {xi:.0f} nm, H {H}")
print(f"film density {mass_density} g/cm3, attenuation {mu*1e7:.0f} 1/cm (rough)")
print(f"electron density {rho:.1f} 1/nm3, r_e {r_e:.4e} nm")
print(f"k0 {k0:.3f} 1/nm, q_z at theta = 1 deg {qz:.4f} 1/nm")
print(f"delta {delta:.3e}, critical angle {np.degrees(theta_c):.4f} deg")
print(f"s = (q_z sigma)^2 {s:.4f}, exp(-s) {np.exp(-s):.4f}, 1-exp(-s) {1-np.exp(-s):.4f}")
print(f"sum rule, integrated diffuse part {total:.5f}")
print("random surfaces / formula, k 0.4-1, 1-2, 2-4:", *[f"{r:.4f}" for r in mc_ratio])
print(f"random surfaces, specular factor {mc_specular:.4f}")
print(f"tail coefficient T_H {tail_coefficient(H):.4f}, full/tail at k=200 {tail_ratio:.4f}")
print(f"height spectrum for H=1.2 at k=20 {negative_value:.3e} (units sigma^2 xi^2)")
print(f"true-angle integral / slit formula {slit_ratio:.5f}")
spec = born_smooth(qz) * np.exp(-s)
print(f"Born reflectivity: smooth {born_smooth(qz):.4e}, rough {spec:.4e}")
slit = np.radians(0.02)
print("Rocking curve, total angle 2 deg, slit 0.02 deg:")
for off in (0.05, 0.2, 0.5):
    a, b = np.radians(1 - off), np.radians(1 + off)
    d = diffuse_per_radian(a, b)
    print(f" offset {off} deg: q_x {geometry(a, b)[0]:+.5f} 1/nm, dP/dtheta_f {d:.3e} 1/rad,")
    print(f"  in slit {d*slit:.3e}, slit/specular {d*slit/spec:.4f}, "
          f"distorted-wave/Born {distorted_wave_ratio(a, b):.3f}")
a = theta_c
print(f"distorted-wave/Born at theta_i = critical angle, without absorption: "
      f"{distorted_wave_ratio(a, 2 * theta - a):.2f}")
print("Out-of-plane scan at theta_i = theta_f = 1 deg (cross-section per area, 1/sr):")
S0 = 0.01                                            # rough small-q structure factor
thickness = 500.0                                    # nm
depth = (1 - np.exp(-2 * kappa * thickness)) / (2 * kappa)
bulk = r_e**2 * atoms * Z**2 * S0 * depth
for q in (0.001, 0.01, 0.03, 0.1, 0.5):
    k = q * xi
    full = diffuse(k, s, H)[0]
    c = (r_e * rho * xi / qz)**2 * full
    print(f" q {q} 1/nm: {c:.3e}, full/first-order {full/(s*height_spectrum(k, H)[0]):.3f}, "
          f"full/tail {full/(s*tail_coefficient(H)*k**(-2-2*H)):.3g}, bulk/surface {bulk/c:.2e}")
print("Neglected effects:")
print(f" bulk scattering per area {bulk:.3e} 1/sr (S0 {S0}, film {thickness:.0f} nm, "
      f"effective depth {depth:.0f} nm)")
print(f" Fresnel/Born reflectivity, smooth surface {fresnel(theta)/born_smooth(qz):.4f}")
rho_ox = 2.2 * const.N_A / 60.08 * 1e-21 * 30
oxide = abs(rho_ox + (rho - rho_ox) * np.exp(1j * qz * 1.5))**2 / rho**2
print(f" conformal oxide 1.5 nm, density 2.2 g/cm3: intensity factor {oxide:.4f}")
buried = (2.33 / mass_density - 1) * np.exp(-kappa * thickness)
print(f" buried interface to crystal (2.33 g/cm3): relative amplitude {buried:.4f}")
print(f" dispersion correction 0.25 electron (rough): intensity factor {(1+0.25/Z)**2:.4f}")
print(f" unpolarized source factor {(1+np.cos(2*theta)**2)/2:.5f}")
print(f" phase shift through a bump of height sigma {k0*delta*sigma/np.sin(theta):.4f} rad")
dq = k0 * np.sin(theta) * np.radians(0.01)
print(f" q_x resolution for 0.01 deg in the plane of incidence: {dq:.2e} 1/nm, times xi {dq*xi:.4f}")
print("all good")
```

Running it gives:

```
wavelength 0.154 nm, sigma 0.8 nm, xi 100 nm, H 0.7
film density 2.28 g/cm3, attenuation 140 1/cm (rough)
electron density 684.4 1/nm3, r_e 2.8179e-06 nm
k0 40.800 1/nm, q_z at theta = 1 deg 1.4241 1/nm
delta 7.280e-06, critical angle 0.2186 deg
s = (q_z sigma)^2 1.2980, exp(-s) 0.2731, 1-exp(-s) 0.7269
sum rule, integrated diffuse part 0.72692
random surfaces / formula, k 0.4-1, 1-2, 2-4: 1.0087 0.9990 1.0041
random surfaces, specular factor 0.2717
tail coefficient T_H 7.0509, full/tail at k=200 1.0040
height spectrum for H=1.2 at k=20 -2.910e-05 (units sigma^2 xi^2)
true-angle integral / slit formula 0.99994
Born reflectivity: smooth 1.4281e-04, rough 3.8998e-05
Rocking curve, total angle 2 deg, slit 0.02 deg:
 offset 0.05 deg: q_x -0.00124 1/nm, dP/dtheta_f 1.716e-03 1/rad,
  in slit 5.990e-07, slit/specular 0.0154, distorted-wave/Born 1.091
 offset 0.2 deg: q_x -0.00497 1/nm, dP/dtheta_f 1.898e-03 1/rad,
  in slit 6.624e-07, slit/specular 0.0170, distorted-wave/Born 1.098
 offset 0.5 deg: q_x -0.01243 1/nm, dP/dtheta_f 2.144e-03 1/rad,
  in slit 7.485e-07, slit/specular 0.0192, distorted-wave/Born 1.169
distorted-wave/Born at theta_i = critical angle, without absorption: 4.48
Out-of-plane scan at theta_i = theta_f = 1 deg (cross-section per area, 1/sr):
 q 0.001 1/nm: 3.385e-02, full/first-order 0.359, full/tail 8.03e-05, bulk/surface 7.73e-06
 q 0.01 1/nm: 2.313e-02, full/first-order 0.390, full/tail 0.138, bulk/surface 1.13e-05
 q 0.03 1/nm: 4.066e-03, full/first-order 0.698, full/tail 1.01, bulk/surface 6.43e-05
 q 0.1 1/nm: 8.384e-05, full/first-order 1.122, full/tail 1.25, bulk/surface 3.12e-03
 q 0.5 1/nm: 2.887e-07, full/first-order 1.016, full/tail 1.03, bulk/surface 9.06e-01
Neglected effects:
 bulk scattering per area 2.616e-07 1/sr (S0 0.01, film 500 nm, effective depth 344 nm)
 Fresnel/Born reflectivity, smooth surface 1.0499
 conformal oxide 1.5 nm, density 2.2 g/cm3: intensity factor 0.9008
 buried interface to crystal (2.33 g/cm3): relative amplitude 0.0147
 dispersion correction 0.25 electron (rough): intensity factor 1.0360
 unpolarized source factor 0.99939
 phase shift through a bump of height sigma 0.0136 rad
 q_x resolution for 0.01 deg in the plane of incidence: 1.24e-04 1/nm, times xi 0.0124
all good
```
